# Super-Bloch oscillations in a tilted chain with a detuned ac force: a numerical check

```python
"""
Super-Bloch oscillation of a particle in a tilted, shaken chain.
Result under test: with force F0 + F1 cos(w t + phi), band -2 J cos(k d),
w_B = F0 d / hbar and delta = w_B - w, the slow motion has
    period     T = 2 pi / |delta|
    amplitude  A = 2 J d |J_1(K)| / (hbar |delta|),   K = F1 d / (hbar w),
where J_1 is the Bessel function, J the hopping energy, d the lattice spacing.
A finite packet multiplies A by its nearest-neighbour coherence.
"""
import numpy as np
import scipy.constants as sc
from scipy.linalg import expm
from scipy.special import jv, jn_zeros, mathieu_a, mathieu_b


# ---- Lattice Schroedinger equation against the formula (hbar = d = J = 1) ----
def lattice_slow_components(K, delta, k0, phi, sigma, hop2):
    """Fourier components of the packet centre at delta and 2 delta."""
    bloch = 20.0
    drive = bloch - delta
    sites = np.arange(-60, 61)
    size = len(sites)
    hopping = -(np.eye(size, k=1) + np.eye(size, k=-1))
    hopping -= hop2 * (np.eye(size, k=2) + np.eye(size, k=-2))
    steps = 6000
    dt = 2 * np.pi / abs(delta) / steps
    hop_step = expm(-1j * hopping * dt)
    psi = np.exp(-sites**2 / (4 * sigma**2) + 1j * k0 * sites)
    psi /= np.linalg.norm(psi)

    def impulse(t):
        return bloch * t + K * np.sin(drive * t + phi)

    times = dt * np.arange(1, steps + 1)
    centre = np.empty(steps)
    for i, t in enumerate(times):
        psi = psi * np.exp(1j * sites * (impulse(t - dt / 2) - impulse(t - dt)))
        psi = hop_step @ psi
        psi = psi * np.exp(1j * sites * (impulse(t) - impulse(t - dt / 2)))
        centre[i] = np.sum(sites * np.abs(psi)**2)
    first = 2 * np.mean(centre * np.exp(-1j * delta * times))
    second = 2 * np.mean(centre * np.exp(-2j * delta * times))
    return first, second


k0, phi, sigma, hop2 = 0.7, 0.3, 4.0, 0.1
lattice_error = 0.0
lattice_rows = []
for K_test, delta_test in [(0.8, 0.4), (0.8, -0.4), (1.84, 0.4),
                           (jn_zeros(1, 1)[0], 0.4)]:
    got1, got2 = lattice_slow_components(K_test, delta_test, k0, phi, sigma, hop2)
    chi = k0 - K_test * np.sin(phi) - phi
    want1 = (2 / delta_test * jv(1, K_test) * np.exp(-1 / (8 * sigma**2))
             * np.exp(1j * chi))
    want2 = (-2 * hop2 / delta_test * jv(2, 2 * K_test)
             * np.exp(-4 / (8 * sigma**2)) * np.exp(2j * chi))
    lattice_error = max(lattice_error, abs(got1 - want1), abs(got2 - want2))
    lattice_rows.append((K_test, delta_test, abs(got1), abs(want1)))
assert lattice_error < 1e-5

# ---- Caesium in a vertical optical lattice ----
mass = 132.905 * sc.atomic_mass
wavelength = 1064e-9
d = wavelength / 2
depth = 12.0                      # lattice depth in recoil energies
force_ratio = 0.8                 # F1 / F0
detuning = 1.0                    # Bloch minus drive frequency, Hz
recoil = sc.h**2 / (2 * mass * wavelength**2)
nu_bloch = mass * sc.g * d / sc.h
nu_drive = nu_bloch - detuning
K = force_ratio * nu_bloch / nu_drive


def hamiltonians(q, cutoff):
    """Plane-wave matrices in recoil energies; q in units of pi/d."""
    q = np.atleast_1d(q)
    l = np.arange(-cutoff, cutoff + 1)
    size = len(l)
    H = np.zeros((len(q), size, size))
    H[:] = -depth / 4 * (np.eye(size, k=1) + np.eye(size, k=-1))
    H[:, np.arange(size), np.arange(size)] = (q[:, None] + 2 * l)**2 + depth / 2
    return H


def hoppings(cutoff):
    q = -1 + 2 * np.arange(64) / 64
    band = np.linalg.eigvalsh(hamiltonians(q, cutoff))[:, 0]
    return (-np.mean(band * np.cos(np.pi * q)),
            -np.mean(band * np.cos(2 * np.pi * q)))


J_rec, J2_rec = hoppings(4)
J_shift = abs(hoppings(7)[0] / J_rec - 1)
assert J_shift < 1e-4
edges = np.linalg.eigvalsh(hamiltonians(np.array([0.0, 1.0]), 7))
width = edges[1, 0] - edges[0, 0]
width_mathieu = mathieu_b(1, depth / 4) - mathieu_a(0, depth / 4)
assert abs(width / width_mathieu - 1) < 1e-5
gap = edges[1, 1] - edges[1, 0]
J_hz = J_rec * recoil / sc.h

period = 1 / detuning
amplitude = 2 * J_hz * d * jv(1, K) / detuning
bloch_amplitude = 2 * J_hz * d / nu_bloch

# ---- Direct integration of the semiclassical velocity ----
per_cycle = 64
dt = 1 / nu_drive / per_cycle
count = int(2.2 * period / dt)
mid = (np.arange(count) + 0.5) * dt
angle = 2 * np.pi * nu_bloch * mid + K * np.sin(2 * np.pi * nu_drive * mid)
x = np.cumsum(4 * np.pi * J_hz * d * np.sin(angle)) * dt
end = mid + dt / 2
smooth = np.convolve(x, np.ones(per_cycle) / per_cycle, mode="valid")
level = smooth - (smooth.max() + smooth.min()) / 2
down = np.where((level[:-1] > 0) & (level[1:] <= 0))[0]
period_num = (down[1] - down[0]) * dt
span_num = smooth.max() - smooth.min()
assert len(down) == 2
assert abs(period_num / period - 1) < 2e-3
assert abs(span_num / (2 * amplitude) - 1) < 2e-3

fast = x - amplitude * np.cos(2 * np.pi * detuning * end)
ripple = (fast.max() - fast.min()) / 2
ripple_bound = sum(2 * J_hz * d * abs(jv(m, K)) / abs(nu_bloch + m * nu_drive)
                   for m in range(-15, 16) if m != -1)
assert ripple < 1.01 * ripple_bound


# ---- Closed plane-wave basis: a Bloch state driven for half a super-Bloch period ----
# Atoms that escape at high momentum re-enter at the opposite edge of the basis.
# The shift is therefore not the true mean displacement, and the populations
# cannot show tunnelling loss.
def all_bands(steps_per_bloch, cutoff=4):
    total = period / 2
    n = int(round(total * nu_bloch * steps_per_bloch))
    step = total / n
    t = (np.arange(n) + 0.5) * step
    q = 2 * nu_bloch * t + K * np.sin(2 * np.pi * nu_drive * t) / np.pi
    zone = np.round(q / 2).astype(int)
    q = q - 2 * zone
    energy, vectors = np.linalg.eigh(hamiltonians(q, cutoff))
    tau = step * recoil / sc.hbar
    half = np.exp(-0.5j * energy * tau)
    c = np.linalg.eigh(hamiltonians(0.0, cutoff))[1][0][:, 0].astype(complex)
    middle = np.empty((n, 2 * cutoff + 1), complex)
    lowest = np.empty(n)
    current = 0
    for i in range(n):
        if zone[i] != current:     # relabel plane waves at the zone edge
            c = np.roll(c, zone[i] - current)
            current = zone[i]
        a = half[i] * (vectors[i].T @ c)
        lowest[i] = abs(a[0])**2
        middle[i] = vectors[i] @ a
        c = vectors[i] @ (half[i] * a)
    l = np.arange(-cutoff, cutoff + 1)
    momentum = np.sum(np.abs(middle)**2 * (q[:, None] + 2 * l), axis=1)
    shift = d * 2 / np.pi * np.sum(momentum) * tau
    window = 10 * steps_per_bloch
    return shift, lowest[:window].mean(), lowest[-window:].mean()


shift_coarse = all_bands(64)[0]
shift_full, low_start, low_end = all_bands(128)
step_change = abs(shift_coarse / shift_full - 1)
band_change = shift_full / (-2 * amplitude) - 1
assert shift_full < 0             # slow, cycle-averaged part starts against the static force
assert step_change < 0.02
assert abs(band_change) < 0.15

# ---- Sizes of other neglected effects ----
share_hop2 = abs(J2_rec * jv(2, 2 * K) / (J_rec * jv(1, K)))
packet_sigma = 5e-6
contrast_packet = np.exp(-d**2 / (8 * packet_sigma**2))
temperature = 1e-9
contrast_thermal = np.exp(-mass * sc.k * temperature * d**2 / (2 * sc.hbar**2))
trap = 1.0
trap_shift = mass * (2 * np.pi * trap)**2 * 2 * amplitude * d / sc.h
density = 1e19
bohr = sc.physical_constants["Bohr radius"][0]
mean_field = 4 * np.pi * sc.hbar**2 * bohr * density / mass / sc.h

print("Lattice Schroedinger test, hbar = d = J = 1, Bloch frequency 20")
for row in lattice_rows:
    print("  K %.4f, delta %+.1f: amplitude %.5f, formula %.5f" % row)
print(f"  largest error of slow components: {lattice_error:.1e}")
print("Caesium example, inputs")
print(f"  mass {mass / sc.atomic_mass:.3f} u, g {sc.g:.5f} m/s2")
print(f"  lattice light {wavelength * 1e9:.0f} nm, spacing {d * 1e9:.0f} nm")
print(f"  depth {depth:.0f} recoil energies, F1/F0 {force_ratio:.2f}")
print(f"  detuning {detuning:.2f} Hz")
print("Intermediate values")
print(f"  recoil energy / h: {recoil / sc.h:.1f} Hz")
print(f"  Bloch frequency: {nu_bloch:.2f} Hz")
print(f"  drive frequency: {nu_drive:.2f} Hz")
print(f"  hopping J: {J_rec:.5f} recoil energies")
print(f"  hopping J / h: {J_hz:.3f} Hz")
print(f"  relative shift of J, 9 to 15 plane waves: {J_shift:.1e}")
print(f"  gap at zone edge: {gap:.3f} recoil energies")
print(f"  K: {K:.5f}, J_1(K): {jv(1, K):.5f}, K/2: {K / 2:.5f}")
print("Results")
print(f"  period, formula: {period:.4f} s")
print(f"  period, integrated velocity: {period_num:.4f} s")
print(f"  amplitude, formula: {amplitude * 1e6:.3f} um")
print(f"  peak to peak, formula: {2 * amplitude * 1e6:.3f} um")
print(f"  peak to peak, integrated velocity: {span_num * 1e6:.3f} um")
print(f"  peak to peak in lattice spacings: {2 * amplitude / d:.2f}")
print(f"  ordinary Bloch amplitude: {bloch_amplitude * 1e9:.2f} nm")
print(f"  magnification: {amplitude / bloch_amplitude:.1f}")
print(f"  ripple amplitude: {ripple * 1e9:.2f} nm")
print(f"  ripple bound: {ripple_bound * 1e9:.2f} nm")
print("Neglected effects")
print(f"  displacement in half a period, closed basis without escape: {shift_full * 1e6:.3f} um")
print(f"  its change from one-band formula: {100 * band_change:+.2f} %")
print(f"  its change on halving the time step: {100 * step_change:.3f} %")
print(f"  lowest-band population without escape, first 10 Bloch periods: {low_start:.5f}")
print(f"  lowest-band population without escape, last 10 Bloch periods: {low_end:.5f}")
print(f"  next-nearest-hopping share of amplitude: {100 * share_hop2:.3f} %")
print(f"  contrast, packet sigma {packet_sigma * 1e6:.0f} um: {contrast_packet:.5f}")
print(f"  contrast, {temperature * 1e9:.0f} nK spread: {contrast_thermal:.4f}")
print(f"  Bloch shift over 2A, {trap:.0f} Hz trap: {trap_shift:.4f} Hz")
print(f"  force error shifting delta by 10 %: {0.1 * detuning / nu_bloch:.2e}")
print(f"  mean field / h, uniform gas, 1 Bohr radius, {density / 1e6:.0e} cm-3: {mean_field:.3f} Hz")
print("OK")
```

Output:

```
Lattice Schroedinger test, hbar = d = J = 1, Bloch frequency 20
  K 0.8000, delta +0.4: amplitude 1.82986, formula 1.82986
  K 0.8000, delta -0.4: amplitude 1.82986, formula 1.82986
  K 1.8400, delta +0.4: amplitude 2.88668, formula 2.88668
  K 3.8317, delta +0.4: amplitude 0.00000, formula 0.00000
  largest error of slow components: 1.3e-07
Caesium example, inputs
  mass 132.905 u, g 9.80665 m/s2
  lattice light 1064 nm, spacing 532 nm
  depth 12 recoil energies, F1/F0 0.80
  detuning 1.00 Hz
Intermediate values
  recoil energy / h: 1326.0 Hz
  Bloch frequency: 1737.67 Hz
  drive frequency: 1736.67 Hz
  hopping J: 0.01225 recoil energies
  hopping J / h: 16.247 Hz
  relative shift of J, 9 to 15 plane waves: 1.8e-06
  gap at zone edge: 5.304 recoil energies
  K: 0.80046, J_1(K): 0.36902, K/2: 0.40023
Results
  period, formula: 1.0000 s
  period, integrated velocity: 1.0000 s
  amplitude, formula: 6.379 um
  peak to peak, formula: 12.758 um
  peak to peak, integrated velocity: 12.758 um
  peak to peak in lattice spacings: 23.98
  ordinary Bloch amplitude: 9.95 nm
  magnification: 641.2
  ripple amplitude: 9.94 nm
  ripple bound: 11.34 nm
Neglected effects
  displacement in half a period, closed basis without escape: -13.808 um
  its change from one-band formula: +8.23 %
  its change on halving the time step: 0.381 %
  lowest-band population without escape, first 10 Bloch periods: 0.99669
  lowest-band population without escape, last 10 Bloch periods: 0.99667
  next-nearest-hopping share of amplitude: 0.493 %
  contrast, packet sigma 5 um: 0.99859
  contrast, 1 nK spread: 0.9620
  Bloch shift over 2A, 1 Hz trap: 0.0892 Hz
  force error shifting delta by 10 %: 5.75e-05
  mean field / h, uniform gas, 1 Bohr radius, 1e+13 cm-3: 0.506 Hz
OK
```
